\section*{Gain and generation-recombination noise of a quantum-well infrared photodetector}

\subsection*{1. Model and conventions}

A stack has $N$ identical wells, numbered $i=1,\dots,N$ from the emitter. Barrier $i$ follows well $i$; barrier $0$ lies between the emitter and well $1$. The wells are p-type, so the carriers are holes of charge $q>0$. For electrons the same equations hold with $q$ as the magnitude of the charge.

Premises:
\begin{enumerate}
\item Holes above the barriers move in one direction, from emitter to collector.
\item A hole that arrives at a well is captured with probability $p_c$, where $0<p_c\le 1$, and passes with probability $1-p_c$. Each arrival is an independent trial, and $p_c$ is the same constant for all wells.
\item Holes escape from well $i$ into barrier $i$ at the rate $e_i$, as a Poisson process. The mean rate depends on the voltage $V_i$ across barrier $i$ and on the illumination. A hole excited in a well but retaken by that same well does not count as escaped.
\item The emitter injects holes over barrier $0$ as a Poisson process whose mean rate depends on $V_0$.
\item The total voltage $\sum_{i=0}^{N}V_i$ is fixed.
\item Frequencies are so low that charge storage in the wells and transit times drop out. The current is then the same in every barrier.
\end{enumerate}

Spectral densities $S$ are one-sided, so the mean square current in a bandwidth $\Delta f$ is $S\,\Delta f$. If a stationary noise current carries the charge $Q_T$ in a time $T$, its low-frequency density is
\begin{equation}
S=\lim_{T\to\infty}\frac{2\,\mathrm{Var}(Q_T)}{T}.
\label{eq:S}
\end{equation}
For a Poisson stream of mean current $I$ the variance is $q^2(IT/q)=qIT$, so $S=2qI$.

\subsection*{2. Steady state}

The current behind well $i$ consists of holes that passed the well and holes that escaped from it:
\begin{equation}
I=(1-p_c)I+q e_i .
\end{equation}
Hence
\begin{equation}
q e_i=p_c I ,\qquad I=\frac{q e}{p_c}.
\label{eq:balance}
\end{equation}
In each well escape balances capture. The mean escape rate $e$ is therefore the same for all wells.

\subsection*{3. Response to a small disturbance}

Let $\nu_i$ be a small extra current released at well $i$, by light or by a random fluctuation. It changes the common current by $\delta I$ and the barrier voltages by $\delta V_i$. Let
\begin{equation}
G=q\frac{de_i}{dV_i},\qquad G_0=\left.\frac{dI}{dV_0}\right|_{\text{emitter}},\qquad r=\frac{G}{G_0},
\end{equation}
with $G>0$ and $G_0>0$. To first order, the current balance at well $i$ reads
\begin{equation}
\delta I=(1-p_c)\,\delta I+\nu_i+G\,\delta V_i
\quad\Longrightarrow\quad
p_c\,\delta I=\nu_i+G\,\delta V_i .
\label{eq:well}
\end{equation}
At the emitter, with its own injection fluctuation $s_0$,
\begin{equation}
\delta I=s_0+G_0\,\delta V_0 .
\label{eq:emitter}
\end{equation}
Sum \eqref{eq:well} over the wells. The fixed total voltage gives $\sum_{i=1}^{N}\delta V_i=-\delta V_0$, and \eqref{eq:emitter} gives $G\,\delta V_0=r(\delta I-s_0)$. Therefore
\begin{equation}
N p_c\,\delta I=\sum_{i=1}^{N}\nu_i-r(\delta I-s_0),
\qquad
\delta I=\frac{\sum_{i=1}^{N}\nu_i+r s_0}{N p_c+r}.
\label{eq:response}
\end{equation}
A further premise is now made: the emitter is a good injector, $r\to 0$ at fixed $N p_c$. Then
\begin{equation}
\delta I=\frac{1}{N p_c}\sum_{i=1}^{N}\nu_i .
\label{eq:master}
\end{equation}
The voltages redistribute so that the same current flows everywhere. The sum in \eqref{eq:master} shows that the position of the disturbed well does not matter.

\subsection*{4. Photoconductive gain}

Photons enter the stack at the rate $\Phi$. A fraction $\eta_i$ of them releases a hole from well $i$, so $\nu_i=q\eta_i\Phi$. With $\eta=\sum_i\eta_i$, equation \eqref{eq:master} gives the photocurrent
\begin{equation}
I_{\mathrm{ph}}=q\,\eta\,\Phi\,g,\qquad
\boxed{\,g=\frac{1}{N p_c}\,}
\label{eq:gain}
\end{equation}
Here $g$ is the number of elementary charges through the circuit per escaped hole. The escape probability belongs to $\eta$, not to $g$. The gain exceeds 1 when $p_c<1/N$.

\subsection*{5. Noise sources at one well}

\textbf{Partition noise.} Suppose $M$ holes arrive at a well in the time $T$, and $K$ of them pass. Given $M$, the number $K$ is binomial:
\begin{equation}
\langle K\rangle_M=(1-p_c)M,\qquad
\mathrm{Var}(K)_M=p_c(1-p_c)M .
\end{equation}
Write $K=(1-p_c)M+\kappa$. The first term is the transmitted part of the incoming fluctuation and is already present in \eqref{eq:well}. The remainder $\kappa$ has zero mean for every $M$, so it is uncorrelated with $M$. Its variance is $p_c(1-p_c)\langle M\rangle$, with $\langle M\rangle=IT/q$. By \eqref{eq:S} its current has the density
\begin{equation}
S_{\mathrm{part}}=2qI\,p_c(1-p_c).
\end{equation}

\textbf{Escape noise.} Escape is a Poisson stream of mean current $qe=p_cI$, so
\begin{equation}
S_{\mathrm{esc}}=2qI\,p_c .
\end{equation}
The change of the escape rate with voltage is carried by $G\,\delta V_i$ and is not counted again here.

Capture trials and escape events are independent, so the densities add:
\begin{equation}
S_\nu=2qI\,p_c(2-p_c)=4qI\,p_c\left(1-\frac{p_c}{2}\right).
\label{eq:Snu}
\end{equation}

\subsection*{6. Noise of the detector}

Sources at different wells are uncorrelated, because each capture trial is independent of the earlier ones and of the escape events. In \eqref{eq:master} each source has the weight $1/(Np_c)$, which enters the density squared:
\begin{equation}
S_I=\frac{N S_\nu}{(N p_c)^2}
=\frac{4qI}{N p_c}\left(1-\frac{p_c}{2}\right).
\end{equation}
With \eqref{eq:gain},
\begin{equation}
\boxed{\,S_I=4qgI\left(1-\frac{p_c}{2}\right)\,}
\label{eq:noise}
\end{equation}

\textbf{Limit of small capture probability.} For $p_c\to0$ the bracket tends to 1 and $S_I/(4qgI)\to1$. Escape and capture then contribute equal halves, since $S_{\mathrm{part}}/S_{\mathrm{esc}}=1-p_c\to1$.

\textbf{Limit of certain capture.} For $p_c=1$ the gain is $1/N$ and
\begin{equation}
S_I=\frac{2qI}{N}.
\label{eq:series}
\end{equation}
This is the noise of $N$ equal junctions in series. Each junction obeys $\delta I=s_i+G\,\delta V_i$ with shot noise $2qI$. At fixed total voltage the sum gives $\delta I=\sum_i s_i/N$, hence $S_I=N(2qI)/N^2$.

\textbf{Role of the emitter.} For finite $r$, the injection noise $2qI$ of the emitter enters \eqref{eq:response} with the weight $r/(Np_c+r)$, and
\begin{equation}
S_I=2qI\,\frac{N p_c(2-p_c)+r^2}{(N p_c+r)^2}.
\label{eq:finite}
\end{equation}
With $p_c=1$ and $r=1$ the emitter barrier acts as one more junction, and \eqref{eq:finite} becomes $2qI/(N+1)$.

\subsection*{7. Second derivation: counting flights}

Close the stack in thought, so that a hole leaving at the collector is replaced by one entering at the emitter and continuing the flight. Let the escape rates be constant. A flight starts with an escape and ends with a capture. It covers $k$ periods with probability
\begin{equation}
P(k)=p_c(1-p_c)^{k-1},\qquad k=1,2,\dots
\end{equation}
The geometric series gives
\begin{equation}
\langle k\rangle=\frac{1}{p_c},\qquad
\langle k^2\rangle=\frac{2-p_c}{p_c^2}.
\end{equation}
For plane electrodes and uniform permittivity, the Shockley--Ramo theorem assigns the external charge $q/N$ to the crossing of one of $N$ equal periods. One flight thus delivers $Q=qk/N$. Its mean in units of $q$ is $1/(Np_c)$, the gain \eqref{eq:gain}.

Flights start as a Poisson process at the total rate $Ne=Np_cI/q$. Campbell's theorem for independent pulses gives, at low frequency,
\begin{equation}
S_I=2Ne\,\langle Q^2\rangle
=2\,\frac{N p_c I}{q}\,\frac{q^2}{N^2}\,\frac{2-p_c}{p_c^2}
=\frac{2qI(2-p_c)}{N p_c},
\end{equation}
which equals \eqref{eq:noise}. In this picture the excess over shot noise of the mean pulse comes from the spread of the flight lengths.

\subsection*{8. Responsivity}

Light of vacuum wavelength $\lambda$ passes the stack once. Each well absorbs a fraction $a$ of the light that reaches it, and an excited hole escapes with probability $p_e$. Then $\eta_i=p_e\,a(1-a)^{i-1}$ and
\begin{equation}
\eta=p_e\left[1-(1-a)^N\right].
\label{eq:eta}
\end{equation}
A power $P$ entering the stack brings $\Phi=P\lambda/(hc)$ photons per unit time. The responsivity is
\begin{equation}
R=\frac{I_{\mathrm{ph}}}{P}=\frac{q\lambda}{hc}\,\eta g
=\frac{q\lambda}{hc}\,\frac{\eta}{N p_c}.
\label{eq:R}
\end{equation}
The Bonferroni inequalities bound the bracket in \eqref{eq:eta}:
\begin{equation}
Na-\frac{N(N-1)}{2}a^2\le 1-(1-a)^N\le Na .
\label{eq:bonf}
\end{equation}
For weak absorption, $Na\ll1$, this gives $\eta\simeq N p_e a$ and
\begin{equation}
R\simeq\frac{q\lambda}{hc}\,\frac{p_e a}{p_c}.
\end{equation}
The number of wells cancels: more wells release more holes, but each released hole drives less charge through the circuit.

\subsection*{9. Detectivity}

Let the dark current set the noise, with density $J=I/A$ over the detector area $A$. Define
\begin{equation}
D^*=\frac{R\sqrt{A}}{\sqrt{S_I}} .
\label{eq:Ddef}
\end{equation}
Let $\gamma=e/A$ be the dark escape rate per well and area. By \eqref{eq:balance}, $J=q\gamma/p_c$. Therefore
\begin{equation}
\frac{S_I}{A}=\frac{4q^2\gamma}{N p_c^2}\left(1-\frac{p_c}{2}\right),
\qquad
D^*=\frac{\lambda}{2hc}\,
\frac{\eta}{\sqrt{N\gamma\,(1-p_c/2)}} .
\label{eq:D}
\end{equation}
At a fixed voltage per barrier, $\gamma$ does not depend on $N$. For weak absorption
\begin{equation}
\boxed{\,D^*\simeq\frac{\lambda\,p_e a}{2hc}
\sqrt{\frac{N}{\gamma\,(1-p_c/2)}}\;\propto\;\sqrt N\,}
\end{equation}
At fixed $\gamma$ and $\eta$, the capture probability enters $D^*$ through $1-p_c/2$. Between $p_c\to0$ and $p_c=1$ the detectivity changes by a factor $\sqrt2$, while the gain varies as $1/p_c$.

\textbf{End of the square-root growth.} Put $x=-N\ln(1-a)$ and treat it as continuous. Then $D^*\propto(1-e^{-x})/\sqrt{x}$, which vanishes for $x\to0$ and $x\to\infty$. Setting the derivative to zero gives
\begin{equation}
e^{x}=1+2x .
\end{equation}
The function $e^x-1-2x$ is convex, vanishes at $x=0$ and falls there, so it has one positive root, $x=$ 1.26. At this maximum the stack absorbs a fraction 0.715 of the light.

\subsection*{10. Illustration: p-type SiGe/Si detector at 10 $\mu$m}

Take a model p-type SiGe/Si multiple-well detector at $\lambda=$ 10 $\mu$m, where the photon energy is 124 meV. The assumed parameters are:

\begin{itemize}
\item number of wells $N=$ 20;
\item capture probability $p_c=$ 0.25;
\item absorbed fraction per well $a=$ 0.002;
\item escape probability $p_e=$ 0.5;
\item dark current density $J=$ 0.1 mA\,cm$^{-2}$;
\item square area with a side of 200 $\mu$m.
\end{itemize}

\textbf{Gain and responsivity.} Equation \eqref{eq:gain} gives $g=$ 0.200. Equation \eqref{eq:eta} gives $\eta=$ 0.0196, and \eqref{eq:R} gives $R=$ 31.7 mA\,W$^{-1}$. The absorbed fraction lies 1.9\,\% below $Na$, within the bound \eqref{eq:bonf}.

\textbf{Noise.} The dark current is $I=JA=$ 40.0 nA. By \eqref{eq:noise} the root-mean-square noise current in a bandwidth of 1 Hz is 67.0 fA. With $p_c=1$ at the same current and number of wells, \eqref{eq:series} would give 25.3 fA.

\textbf{Detectivity.} Equation \eqref{eq:Ddef} gives
$D^*=$ 9.45 cm\,Hz$^{1/2}$\,nW$^{-1}$, where 1 cm\,Hz$^{1/2}$\,nW$^{-1}$ equals $10^9$ cm\,Hz$^{1/2}$\,W$^{-1}$.

\textbf{Four times as many wells.} At the same voltage per barrier, and thus the same $J$, the responsivity changes by the factor 0.943 and the detectivity by the factor 1.89. The weak-absorption laws give 1 and 2. Both factors fall below these values because the rear wells receive less light.